# Mesh-convergent Monte Carlo breakdown with conversion cells of fixed size

## What dimensions allow

A dielectric film of thickness $d$ and lateral period $w$ is held at voltage $V$, so the applied field is $F_0=V/d$. Small regions of side $b$ convert irreversibly, and breakdown occurs when converted regions join the electrodes. The field is computed on a mesh of spacing $h$.

The charge-free Poisson equation, $\nabla\cdot(\varepsilon\nabla\phi)=0$, contains no length and is unchanged when $\varepsilon$ is multiplied by a constant. Local field over applied field can therefore depend only on length ratios, on the pattern of converted regions and on the permittivity ratio $r$ of converted to intact material. The only time comes from the conversion rate. Let $k_0$ be the rate of one region in the unperturbed field and $G$ the field energy of its dipole divided by thermal energy. The mean lifetime must then have the form

$$T=\frac{1}{k_0}\,\Theta\!\left(G,r,\frac db,\frac wb,\frac bh\right).$$

The first four arguments are physical; the last is numerical. The naive scheme makes each mesh bond a convertible bond, so that $h=b$. Refinement then holds the numerical argument at one and changes $d/b$ and $w/b$: it compares different materials. A convergence test must fix $b$ and let $m=b/h$ grow.

## The naive scheme in numbers

The model is two-dimensional: converted squares are rods along the third direction. The lateral direction is periodic and all intact cells are alike. A cell converts at the thermally activated rate

$$k_i=\nu\exp\!\left[-\frac{E_a-pF_0c_i}{k_BT_s}\right],\qquad c_i=\frac{F_i}{F_0},$$

where $\nu$ is an attempt rate, $E_a$ a barrier, $p$ an effective dipole, $T_s$ the temperature and $F_i$ the local field. Adding and subtracting $pF_0$ in the exponent gives

$$k_i=k_0e^{G(c_i-1)},\quad k_0=\nu e^{-(E_a-pF_0)/k_BT_s},\quad G=\frac{pF_0}{k_BT_s}.$$

The example takes $p=1.3$ e nm, $F_0=5$ MV/cm $=0.5$ V/nm and $T_s=400$ K, so $G=0.65/0.03447=18.86$. A field error $\delta c$ changes $\ln k$ by $G\,\delta c$; an error of 0.05 changes a rate by a factor of 2.6.

Take $r=3$ and a converted filament 1 nm long in a 5 nm film. With $h=b$ equal to 1, 0.5 and 0.25 nm, the concentration in the cell beyond its tip is 1.144, 1.188 and 1.235. The filament becomes thinner at fixed length, and the sampled tip region shrinks with it.

The lifetime of a film 3 nm thick with a 4 nm period, at fixed rate per cell, is $0.120\pm0.017$, $0.075\pm0.009$ and $0.051\pm0.002$ in units of $1/k_0$ (standard errors of 40 histories). One reason is exact: before any conversion all $N=wd/b^2$ cells have rate $k_0$, so the first event takes $1/(Nk_0)$ on average, proportional to $b^2$.

One might instead fix the rate per area, making $\nu$ proportional to $b^2$. All rates are then multiplied by $(b/1\,\mathrm{nm})^2$ and all times by the inverse. The lifetimes become 0.12, 0.30 and 0.82, with $k_0$ kept at its 1 nm value. The first event now has a fixed mean time, but the later stages slow down. Neither rule settles over these three sizes.

## Why a fixed cell still needs a fixed field average

Suppose now that $b$ is fixed, but the rate uses the largest field found on the mesh. A square converted cell has corners, and the field there has no finite limit.

Let $\rho$ be the distance from an isolated corner and $\theta$ the angle from the cell's diagonal, so that converted material fills $|\theta|<\pi/4$. Apart from a constant, the potential even about the diagonal is

$$\phi_{\rm in}=A\rho^\lambda\cos\lambda\theta,\qquad \phi_{\rm out}=B\rho^\lambda\cos\lambda(\pi-\theta).$$

Put $x=\lambda\pi/4$. Continuity of $\phi$ and of $\varepsilon\,\partial_\theta\phi$ at $\theta=\pi/4$ gives

$$A\cos x=B\cos3x,\qquad -rA\sin x=B\sin3x.$$

Division yields $-r\tan x=\tan3x$. With $t=\tan x$ and $\tan3x=(3t-t^3)/(1-3t^2)$, cancelling $t$ gives $-r(1-3t^2)=3-t^2$, hence

$$\tan^2\frac{\lambda\pi}{4}=\frac{r+3}{3r+1}.$$

For $r=3$, $\lambda=0.839$, and the field grows as $\rho^{\lambda-1}=\rho^{-0.161}$. The odd solution has sines in place of cosines; the same steps give $\tan^2x=(3r+1)/(r+3)$, so $\lambda>1$ for $r>1$ and its field does not diverge.

For one converted cell in the middle of a film three cells thick and four wide, the diagonal field component in the intact mesh element diagonally opposite the corner is 1.113, 1.239 and 1.383 times $F_0$ for $m=8,16,32$. The last doubling gives a growth exponent of 0.1585, against the predicted 0.1609. If this component drove conversion, going from $m=8$ to 32 would multiply the rate by $e^{18.86\times0.2705}\approx160$. The largest field magnitude lies just above the top edge near the corner; over the same meshes it rises from about 1.37 to 1.54, a rate factor of about 26. Either number would describe the mesh.

The singularity is integrable, however, because $\int\rho^{\lambda-1}\rho\,d\rho$ is finite at the corner. The rate is therefore defined through the vector mean over the physical cell,

$$F_i=\left|\frac1{b^2}\int_{\rm cell}\mathbf E\,dA\right|=\left|\frac1{b^2}\oint\phi\,\mathbf n\,dl\right|.$$

The second form follows from $\mathbf E=-\nabla\phi$ and the divergence theorem; $\mathbf n$ points outward. Taking the modulus assumes that a favourably oriented dipole is available in each cell. The vertical component is the mean potential of the bottom edge minus that of the top edge, divided by $b$.

## How fast the fields converge

The potential is approximated by bilinear elements whose edges coincide with the material interfaces. Define $a(u,v)=\int\varepsilon\nabla u\cdot\nabla v\,dA$. Let $\phi_h$ be the mesh solution and $e=\phi_h-\phi$, which vanishes on the electrodes. The field equation gives $a(\phi,e)=0$, so

$$a(\phi_h,\phi_h)=a(\phi,\phi)+2a(\phi,e)+a(e,e)=a(\phi,\phi)+a(e,e).$$

The energy, and with it the effective permittivity, is therefore never too low on any mesh, and it is too high unless the mesh reproduces the field exactly. Among mesh functions with the right electrode values, $\phi_h$ minimises this excess, so the error of a suitable interpolant bounds it. Within $\rho\sim h$ of a corner the squared gradient contributes $\int_0^h\rho^{2\lambda-2}\rho\,d\rho\sim h^{2\lambda}$. Farther away the gradient error is of order $h\rho^{\lambda-2}$, contributing

$$h^2\int_h\rho^{2\lambda-4}\rho\,d\rho\sim h^{2\lambda}\qquad(\lambda<1).$$

The energy error is thus at most of order $h^{2\lambda}$.

The slowest corner is where two converted cells touch diagonally. Use $A\rho^\lambda\cos\lambda\theta$ in one converted quadrant and $B\rho^\lambda\sin\lambda(\pi/2-\theta)$ in the adjacent intact one; the other two quadrants follow by changing sign under inversion. Matching at $\pi/4$ gives $A\cos x=B\sin x$ and $rA\sin x=B\cos x$, hence

$$\tan^2\frac{\lambda\pi}{4}=\frac1r.$$

For $r=3$, $x=\pi/6$, $\lambda=2/3$, and the energy order is $4/3$. As $r\to\infty$, $\lambda\to0$ and the guaranteed order disappears. In that limit two conducting squares that meet at a point share one potential: a difference $U$ would give a field of order $U/\rho$ near the contact, and so a logarithmically infinite energy. A mesh with a common node at the contact imposes this equality.

A checkerboard contains these contacts and has an exact answer. Let $\mathbf D=\varepsilon\mathbf E$, and let $Q$ rotate vectors by 90 degrees. In two dimensions this rotation exchanges curl-free and divergence-free fields, so $\mathbf E'=Q\mathbf D$ and $\mathbf D'=Q\mathbf E$ solve the problem with permittivity $1/\varepsilon$. The fourfold symmetry of the checkerboard makes its effective permittivity a scalar $K$. Averaging $\mathbf D=\varepsilon\mathbf E$ gives $\langle\mathbf D\rangle=K\langle\mathbf E\rangle$, hence $\langle\mathbf D'\rangle=K^{-1}\langle\mathbf E'\rangle$, so

$$K[1/\varepsilon]=1/K[\varepsilon].$$

For squares of permittivity 1 and $r$, $1/\varepsilon$ is the same checkerboard with colours exchanged, divided by $r$. Exchanging colours is a translation, so $K/r=1/K$ and $K=\sqrt r$.

Electrodes can lie on mirror lines through the middles of the squares, which are equipotentials when the mean field is normal to them. For $r=3$ and 32, 64 and 128 intervals per square, the mesh gives 1.73398, 1.73282 and 1.73236, falling towards $\sqrt3=1.73205$. The last two errors give order 1.333.

A component of the cell mean is a linear functional of $\phi$. Let $\psi$, zero on the electrodes, satisfy $a(v,\psi)=\ell(v)$ for that functional $\ell$, and let $\psi_h$ be its mesh approximation. Since $a(e,\psi_h)=0$,

$$|\ell(e)|=|a(e,\psi-\psi_h)|\le\sqrt{a(e,e)\,a(\psi-\psi_h,\psi-\psi_h)}.$$

Both factors are limited by the same corners, so the error is again bounded by order $h^{2\lambda}$; the edges of the averaging cell add logarithmic terms that are weaker for $\lambda<1$.

For one converted cell at the centre of the 5 nm film, with 8 nm period and $b=1$ nm, the concentration in the cell above it is

| $m$ | 1 | 2 | 4 | 8 | 16 |
|---|---|---|---|---|---|
| $c$ | 1.1439 | 1.1596 | 1.1651 | 1.1671 | 1.1678 |

The last two changes have ratio 2.8, while $2^{2\lambda}=3.2$ for isolated corners. The values converge, but these meshes do not establish the asymptotic order. A separate finite-volume calculation gives 1.1691 at $m=16$, a difference of 0.0013.

At $m=16$ the cell beside the converted one has $c=0.856$. The rate above is multiplied by $e^{18.86\times0.168}\approx24$, and the rate beside by $e^{-18.86\times0.144}\approx0.07$. Growth from an isolated converted cell therefore strongly favours the field direction over the lateral one, although the many cells elsewhere in the film still compete for the next conversion.

## Solving Poisson after every conversion

A fine mesh need not carry all its nodes into every solution. Separate the nodes of one cell into boundary nodes $b$ and interior nodes $i$. No charge resides inside, so

$$K_{ib}u_b+K_{ii}u_i=0,\qquad u_i=-K_{ii}^{-1}K_{ib}u_b.$$

Substitution into the boundary equations leaves the matrix

$$S=K_{bb}-K_{bi}K_{ii}^{-1}K_{ib}.$$

Conversion multiplies every block by $r$. The second term acquires $r\,r^{-1}r=r$, so the converted cell has exactly $rS$. One matrix therefore serves all configurations, and the cell mean needs only edge potentials. For an irregular pattern of three converted cells at $m=4$, condensed and full-mesh cell fields agree to $2\times10^{-15}F_0$.

The random times should also be comparable between meshes. Give cell $i$ a threshold $\xi_i$ from the unit exponential distribution and convert it when

$$H_i(t)=\int_0^t k_i(t')\,dt'=\xi_i.$$

Given survival, $\xi_i-H_i$ is again unit exponential, because $P(\xi>H+y\,|\,\xi>H)=e^{-y}$. Between conversions the rates are constant, so the probability density that cell $i$ converts first after a wait $\tau$ is

$$k_ie^{-k_i\tau}\prod_{j\ne i}e^{-k_j\tau}=k_ie^{-K\tau},\qquad K=\sum_jk_j.$$

This is the usual residence-time process: total rate $K$ and choice probability $k_i/K$. Reusing the thresholds on another mesh gives a paired lifetime. The algorithm is:

1. Draw one threshold per cell and start with all cells intact.
2. Solve Poisson's equation and compute every $F_i$ and $k_i$.
3. Find the smallest $(\xi_i-H_i)/k_i$ among intact cells, advance time by it and update every $H_i$.
4. Convert that cell. Stop if edge-sharing converted cells join the electrodes; otherwise return to step 2.

## Why the lifetime inherits convergence

Let $T(S)$ be the mean remaining time from configuration $S$, with $T=0$ after connection. The mean wait is $1/K$, and cell $i$ is chosen with probability $k_i/K$, so

$$T(S)=\frac{1+\sum_i k_iT(S+i)}{\sum_i k_i}.$$

Conversion is irreversible, so these equations can be solved backwards from connected states. For a finite film, $T$ is built from finitely many positive rates by additions, multiplications and divisions by positive sums. It is a smooth function of the $c_i$, and these depend continuously on the cell-mean field components, so convergence of the cell fields implies convergence of the lifetime. Once $G\,\delta c\ll1$, the lifetime error is bounded by a constant times the largest field error. That constant depends on $G$ and film size.

For 4 by 3 cells of side 1 nm these equations can be solved without sampling:

| $m$ | 1 | 2 | 4 | 8 | 16 |
|---|---|---|---|---|---|
| $k_0T$ | 0.1267 | 0.0925 | 0.0910 | 0.0905 | 0.0904 |

The last change is 0.15 percent of the lifetime, but that figure flatters the mesh. The first conversion occurs in a uniform field, which every mesh reproduces, and takes $1/12=0.0833$. The remaining growth time is 0.0072 at $m=8$ and 0.0071 at $m=16$, a change of about 2 percent. This is the more demanding measure.

From $m=1$ to 2 the growth time falls from 0.043 to 0.009. The shift of $c$ above an isolated cell in the thicker film, 0.016, changes a rate by a factor of only 1.3, but it does not measure the error here: this film is thinner, and growth also passes through configurations with several converted cells. Their separate contributions were not isolated.

As a test of the sampling, 3000 Monte Carlo histories at $m=2$ give $0.0936\pm0.0016$, in agreement with 0.0925.

## The 5 nm film

The worked film has 8 by 5 cells. With $E_a=2.5$ eV and $\nu=10^{13}$ s$^{-1}$, the barrier in the applied field is $2.5-0.65=1.85$ eV, and $k_0=4.91\times10^{-11}$ s$^{-1}$. For 240 histories with common thresholds, the lifetimes at $m=1,2,4$ are $0.061\pm0.002$, $0.042\pm0.002$ and $0.040\pm0.002$ in units of $1/k_0$.

Pairing resolves the mesh effect better than these separate errors suggest. The mean change of log lifetime is $-0.378\pm0.027$ from $m=1$ to 2 and $-0.060\pm0.005$ from 2 to 4. If later changes shrink by $2^{4/3}=2.52$ per halving, their sum is $0.060/(2.52-1)\approx0.04$. This extrapolated 4 percent refers to the mean log lifetime; the mean lifetime itself moved less from $m=2$ to 4, by $\ln(0.0401/0.0421)\approx-0.049$. Either way the remaining shift is comparable with the sampling error.

The lifetime at $m=4$ is

$$T=\frac{0.0401}{4.91\times10^{-11}\,\mathrm{s^{-1}}}\approx8.2\times10^8\ \mathrm{s}\approx26\ \text{years}.$$

The expected first conversion time is $1/40=0.025$; the sample gives 0.026. Growth therefore takes about a third of the lifetime. On average 6.0 cells have converted at breakdown, against a minimum of five, so most paths are nearly direct.

## Field acceleration and its limits

Write $T=\Theta(G)/k_0$ and $\gamma=p/k_BT_s$, so that $G=\gamma F_0$. At fixed temperature and geometry, $\ln k_0$ has slope $\gamma$ in $F_0$, and

$$-\frac{d\ln T}{dF_0}=\gamma\left(1-\frac{d\ln\Theta}{dG}\right).$$

If $r=1$, every $c_i=1$, $\Theta$ is independent of $G$, and the acceleration is $\gamma=3.77$ cm/MV. For $r=3$, the small film at $m=8$ gives 3.84 cm/MV, from fields 0.1 MV/cm either side of 5 MV/cm. Concentration adds only 2 percent because the first conversion, which feels no concentration, takes 92 percent of that film's lifetime.

The same fact bounds the effect of more polarizable converted cells. Whatever $r$ is, the lifetime cannot fall below the first conversion time. Raising $r$ to 10 lowers $k_0T$ for the small film from 0.0905 to 0.0835, just above 0.0833. Its total changes by only 0.01 percent from $m=4$ to 8, but the growth time changes by about 4 percent. The tiny total change is not evidence of easier field convergence.

## Beside a real oxide

The parameters are rough values for SiO$_2$ at high field and raised temperature. Intact material has relative permittivity 3.9; a converted cell is treated as silicon-like, at 11.7, which gives $r=3$. Five nanometres is thin for an interlayer dielectric, and 5 MV/cm is far above the usual operating field of one; gate oxides of this thickness, however, have operated near 2.5 V and thus near this field. The 26 years belong to a tiny patch and are not a device prediction. At the same $k_0$, a 1 µm$^2$ film 5 nm thick, counted as 1 nm cubes, has $5\times10^6$ cells and a mean first conversion time of about $4\times10^3$ s; its breakdown time was not computed. A barrier change of 0.1 eV alone changes the lifetime by a factor of 18.

The charge-free assumption is also weak. A rough tunnelling estimate, with a 3.2 eV barrier and 0.4 electron masses, gives $1.6\times10^{-12}$ A/cm$^2$, or some 80 injected electrons per nm$^2$ over the model lifetime. Its prefactor is that of a triangular barrier, whereas at 2.5 V the barrier is still trapezoidal, so the current may be several times larger. It is also very sensitive to the mass: 0.5 electron masses would lower it about 200-fold. If a mid-film sheet of $10^{12}$ cm$^{-2}$ remained trapped, it would shift the field by 0.23 MV/cm, upward on one side and downward on the other, changing rates by a factor of 2.4 each way. Trapped charge then belongs in Poisson's equation.

Conduction sets a further limit. At the estimated current density $J$, the displacement charge passes in a time $\varepsilon F_0/J\approx10^6$ s, far shorter than the model lifetime of $8\times10^8$ s; with a mass of 0.5 the time rises to some $10^7$ to $10^8$ s and the margin is much smaller. Permittivities alone cannot then be assumed to fix the field between conversions; current continuity must be solved as well. The lifetimes here therefore illustrate the numerical method and do not describe a conducting oxide.

The third dimension was tested only for the concentration in the cell above an isolated converted one. At $r=3$ and $m=3$, in a film five cells thick and five wide, the finite-volume method gives 1.179 for both a cube and a square rod. The agreement is an accident of the coarse mesh: on refinement to $m=24$ the values fall to about 1.168 for the rod and 1.158 for the cube, so the rate above a cube is lower by a factor of about 0.8. Other permittivity ratios, other neighbouring cells and longer filaments were not compared either. The numerical output below gives the remaining digits.

## Calculated quantities

```
Applied field 5.00 MV/cm; temperature 400 K; kT 0.03447 eV
Film 5 nm thick, period 8 nm, cell 1 nm
Dipole 1.30 e nm; barrier 2.50 eV; attempt 1.0e+13 1/s
Intact kappa 3.9; converted kappa 11.7; voltage 2.50 V
G 18.857; bare acceleration 3.771 cm/MV; k0 4.909e-11 1/s
Checkerboard m=32: relative permittivity 1.733984
Checkerboard m=64: relative permittivity 1.732818
Checkerboard m=128: relative permittivity 1.732355
Checkerboard exact 1.732051; order 1.333, theory 1.333
Corner diagonal field/F0, m=8,16,32: 1.1125, 1.2391, 1.3830
Corner growth exponent 0.1585, theory 0.1609
Condensed/full-mesh maximum field difference 1.7e-15 F0
Fixed cell m=1: concentration above 1.143881, beside 0.775862
Fixed cell m=2: concentration above 1.159586, beside 0.832756
Fixed cell m=4: concentration above 1.165066, beside 0.848563
Fixed cell m=8: concentration above 1.167115, beside 0.853847
Fixed cell m=16: concentration above 1.167840, beside 0.855588
Independent finite-volume concentration above, m=16: 1.169142
Exact 4x3-cell lifetime m=1: 0.1267411 /k0
Exact 4x3-cell lifetime m=2: 0.0925130 /k0
Exact 4x3-cell lifetime m=4: 0.0909689 /k0
Exact 4x3-cell lifetime m=8: 0.0905446 /k0
Exact 4x3-cell lifetime m=16: 0.0904073 /k0
Last mesh change of small-film lifetime 0.152 percent
KMC 4x3, m=2, 3000 runs: 0.093639 +/- 0.001604 /k0
Apparent small-film acceleration 3.8425 cm/MV
5 nm film m=1: lifetime 0.061270 +/- 0.002462 /k0
5 nm film m=2: lifetime 0.042109 +/- 0.001771 /k0
5 nm film m=4: lifetime 0.040090 +/- 0.001733 /k0
Paired log-lifetime shift m=1 to 2: -0.37813 +/- 0.02674
Paired log-lifetime shift m=2 to 4: -0.06045 +/- 0.00515
5 nm film: first conversion 0.02604 /k0; cells at breakdown 5.97
5 nm model-patch lifetime 8.1661e+08 s = 25.89 years
Tied cell 1.00 nm: tip 1.1439; lifetime 0.12007 +/- 0.01672 /k0; per-area 0.12007
Tied cell 0.50 nm: tip 1.1876; lifetime 0.07500 +/- 0.00880 /k0; per-area 0.30001
Tied cell 0.25 nm: tip 1.2353; lifetime 0.05137 +/- 0.00204 /k0; per-area 0.82192
2D/3D concentration 1.1793/1.1789; 3D rate factor 0.993
Permittivity ratio 10: small-film lifetime 0.083520 /k0; m=4 to 8 change -0.010 percent
Tunnel barrier 3.2 eV, mass 0.4 m_e; current 1.57e-12 A/cm2
Electrons injected per nm2 during model lifetime 7.999e+01
Trapped sheet 1.0e+12 1/cm2: field 0.232 MV/cm, rate factor 2.399
Barrier change 0.10 eV: lifetime factor 18.19
```
